# Moire period of a coarsely sampled grating and its pitch sensitivity: test program

```python
"""Moire period of a grating read by widely spaced point pixels.

Result under test: a grating of pitch p sampled at spacing s shows the period
    M = p*s/|p - s|   for 2s/3 < p < 2s,
with dM/dp = -s^2/(p-s)^2 and dM/ds = p^2/(p-s)^2 when p > s.
The apparent frequency f (cycles per pixel) is fitted to simulated pixel
values without use of these formulas; the observed period is s/f.
All lengths are in nm.
"""
import numpy as np
from scipy.optimize import minimize_scalar

pitch, spacing, pitch_error = 30.0, 29.0, 0.01
pixel_count = 1024
pixel_index = np.arange(pixel_count)


def fit_sinusoid(values):
    """Least-squares frequency (cycles per pixel) and amplitude."""
    count = len(values)
    index = np.arange(count)
    spectrum = np.abs(np.fft.rfft(values - values.mean(), 8 * count))
    coarse = np.argmax(spectrum) / (8 * count)

    def solve(freq):
        angle = 2 * np.pi * freq * index
        design = np.column_stack(
            [np.cos(angle), np.sin(angle), np.ones(count)])
        coef = np.linalg.lstsq(design, values, rcond=None)[0]
        residual = values - design @ coef
        return residual @ residual, coef

    best = minimize_scalar(lambda freq: solve(freq)[0], method="bounded",
                           bounds=(coarse - 0.5 / count, coarse + 0.5 / count),
                           options={"xatol": 1e-13})
    coef = solve(best.x)[1]
    return best.x, np.hypot(coef[0], coef[1])


def grating_row(p, s):
    return np.cos(2 * np.pi * pixel_index * s / p + 0.4)


def observed_period(p, s):
    return s / fit_sinusoid(grating_row(p, s))[0]


def moire_period(p, s):
    return p * s / abs(p - s)


# Period and its finite changes, from fitted pixel values
M = moire_period(pitch, spacing)
M_fit = observed_period(pitch, spacing)
M_plus = observed_period(pitch + pitch_error, spacing)
M_minus = observed_period(pitch - pitch_error, spacing)
assert abs(M_fit - M) < 1e-3
gap = pitch - spacing
for delta, fitted in ((pitch_error, M_plus), (-pitch_error, M_minus)):
    change = -spacing**2 * delta / (gap * (gap + delta))
    assert abs((fitted - M_fit) - change) < 1e-3

# Derivatives: central differences carry a relative error of order 1e-4
slope_p = -spacing**2 / gap**2
slope_s = pitch**2 / gap**2
slope_p_num = (M_plus - M_minus) / (2 * pitch_error)
slope_s_num = (observed_period(pitch, spacing + pitch_error)
               - observed_period(pitch, spacing - pitch_error)) / (2 * pitch_error)
assert abs(slope_p_num - slope_p) < 0.3
assert abs(slope_s_num - slope_s) < 0.3

# Range of validity: formula holds inside it and fails outside it
lower_pitch, upper_pitch = 2 * spacing / 3, 2 * spacing
for p in (18.0, 20.0, 25.0, 28.0, 35.0, 50.0, 57.0, 62.0):
    agrees = abs(observed_period(p, spacing) / moire_period(p, spacing) - 1) < 1e-5
    assert agrees == (lower_pitch < p < upper_pitch)


# A lopsided line profile: strong peak at 8 nm, weak peak at 20 nm
def line_profile(x):
    total = 0.0
    for centre, height in ((8.0, 1.0), (20.0, 0.6)):
        distance = (x - centre + pitch / 2) % pitch - pitch / 2
        total = total + height * np.exp(-distance**2 / (2 * 1.5**2))
    return total


profile_row = line_profile(pixel_index * spacing)
repeat = next(k for k in range(1, 500)
              if np.allclose(profile_row[k:], profile_row[:-k], atol=1e-9))
assert abs(repeat * spacing - M) < 1e-9
first_period = profile_row[:repeat]
peaks = [k for k in range(1, repeat - 1)
         if first_period[k] > first_period[k - 1]
         and first_period[k] > first_period[k + 1]]
assert len(peaks) == 2
weak_position, strong_position = [k * spacing for k in peaks]
assert first_period[peaks[0]] < first_period[peaks[1]]
magnification = spacing / gap
assert abs((strong_position - weak_position) - magnification * 12.0) < 1e-9
assert abs(strong_position - (M - magnification * 8.0)) < 1e-9

# Two pitches with one moire period, told apart by a small change of spacing
twin_pitch = 1 / (1 / spacing + 1 / M)
assert abs(observed_period(twin_pitch, spacing) - M_fit) < 1e-3
twin_shifted = observed_period(twin_pitch, spacing + pitch_error)
main_shifted = observed_period(pitch, spacing + pitch_error)
assert main_shifted > M_fit > twin_shifted

# Scan scale error: true spacing differs from the nominal one
scale_error = 1e-3
true_spacing = spacing * (1 + scale_error)
freq_scaled = fit_sinusoid(grating_row(pitch, true_spacing))[0]
displayed_period = spacing / freq_scaled
inferred_pitch = spacing / (1 - freq_scaled)
assert abs(inferred_pitch - pitch / (1 + scale_error)) < 1e-6
assert abs(inferred_pitch - pitch) > pitch_error

# Scan rotation: one row and one column of a square pixel grid
angle_deg = 1.0
theta = np.radians(angle_deg)
row = np.cos(2 * np.pi * pixel_index * spacing * np.cos(theta) / pitch + 0.4)
column = np.cos(2 * np.pi * pixel_index * spacing * np.sin(theta) / pitch + 0.4)
row_freq, column_freq = fit_sinusoid(row)[0], fit_sinusoid(column)[0]
rotated_period = spacing / row_freq
fringe_tilt = np.degrees(np.arctan2(column_freq, row_freq))
tilt_formula = np.degrees(np.arctan(
    (np.sin(theta) / pitch) / (1 / spacing - np.cos(theta) / pitch)))
assert abs(rotated_period - moire_period(pitch / np.cos(theta), spacing)) < 1e-3
assert abs(fringe_tilt - tilt_formula) < 1e-4


# Finite beam and beam motion during collection, by explicit averaging
def averaged_row(offsets, weights):
    weights = weights / weights.sum()
    positions = pixel_index[:, None] * spacing + offsets[None, :]
    return np.cos(2 * np.pi * positions / pitch + 0.4) @ weights


beam_fwhm = 3.0
beam_sigma = beam_fwhm / (2 * np.sqrt(2 * np.log(2)))
offsets = np.linspace(-7 * beam_sigma, 7 * beam_sigma, 401)
beam_freq, beam_contrast = fit_sinusoid(
    averaged_row(offsets, np.exp(-offsets**2 / (2 * beam_sigma**2))))
offsets = ((np.arange(400) + 0.5) / 400 - 0.5) * spacing
sweep_freq, sweep_contrast = fit_sinusoid(averaged_row(offsets, np.ones(400)))
beam_formula = np.exp(-2 * np.pi**2 * beam_sigma**2 / pitch**2)
sweep_formula = np.sin(np.pi * spacing / pitch) / (np.pi * spacing / pitch)
assert abs(beam_contrast - beam_formula) < 1e-6
assert abs(sweep_contrast - sweep_formula) < 1e-5
assert abs(spacing / beam_freq - M) < 1e-3
assert abs(spacing / sweep_freq - M) < 1e-3

# Noise with standard deviation equal to the signal amplitude
random = np.random.default_rng(12)
trial_count = 300
clean_row = grating_row(pitch, spacing)
noisy_freqs = np.array([
    fit_sinusoid(clean_row + random.normal(size=pixel_count))[0]
    for _ in range(trial_count)])
noisy_pitches = spacing / (1 - noisy_freqs)
pitch_scatter = noisy_pitches.std(ddof=1)
period_scatter = (spacing / noisy_freqs).std(ddof=1)
assert pitch_scatter < pitch_error
assert abs(noisy_pitches.mean() - pitch) < 5 * pitch_scatter / np.sqrt(trial_count)

print(f"grating pitch p: {pitch:.2f} nm")
print(f"pixel spacing s: {spacing:.2f} nm")
print(f"pixels in a row: {pixel_count}")
print(f"row length: {pixel_count * spacing / 1000:.2f} um")
print(f"valid pitch range: {lower_pitch:.2f} to {upper_pitch:.2f} nm")
print(f"moire period, formula: {M:.3f} nm")
print(f"moire period, fitted: {M_fit:.3f} nm")
print(f"pixels per moire period: {repeat}")
print(f"grating periods per moire period: {M / pitch:.0f}")
print(f"profile magnification: {magnification:.1f}")
print("profile peaks: strong at 8 nm, weak at 20 nm")
print(f"strong peak in moire: {strong_position:.0f} nm")
print(f"weak peak in moire: {weak_position:.0f} nm")
print(f"dM/dp, formula: {slope_p:.2f} nm per nm")
print(f"dM/dp, from fits: {slope_p_num:.2f} nm per nm")
print(f"pitch error: {pitch_error:.3f} nm")
print(f"linear change of M: {slope_p * pitch_error:.3f} nm")
print(f"fitted M at p + error: {M_plus:.3f} nm")
print(f"change of M at p + error: {M_plus - M_fit:+.3f} nm")
print(f"fitted M at p - error: {M_minus:.3f} nm")
print(f"change of M at p - error: {M_minus - M_fit:+.3f} nm")
print(f"relative pitch error: {100 * pitch_error / pitch:.4f} %")
print(f"linear relative change of M: {100 * slope_p * pitch_error / M:.3f} %")
print(f"dM/ds, formula: {slope_s:.2f} nm per nm")
print(f"dM/ds, from fits: {slope_s_num:.2f} nm per nm")
print(f"other pitch with same M: {twin_pitch:.4f} nm")
print(f"M at s + 0.01 nm, p = 30 nm: {main_shifted:.3f} nm")
print(f"M at s + 0.01 nm, other pitch: {twin_shifted:.3f} nm")
print(f"scan scale error: {100 * scale_error:.2f} %")
print(f"true spacing with scale error: {true_spacing:.3f} nm")
print(f"displayed M with scale error: {displayed_period:.2f} nm")
print(f"shift of displayed M: {displayed_period - M_fit:+.2f} nm")
print(f"inferred pitch with scale error: {inferred_pitch:.4f} nm")
print(f"pitch error from scale error: {inferred_pitch - pitch:+.4f} nm")
print(f"scan rotation: {angle_deg:.1f} deg")
print(f"pitch along rotated row: {pitch / np.cos(theta):.5f} nm")
print(f"M along rotated row: {rotated_period:.2f} nm")
print(f"shift of M by rotation: {rotated_period - M_fit:+.2f} nm")
print(f"fringe tilt by rotation: {fringe_tilt:.2f} deg")
print(f"beam full width at half maximum: {beam_fwhm:.1f} nm")
print(f"beam standard deviation: {beam_sigma:.3f} nm")
print(f"contrast factor, finite beam: {beam_contrast:.4f}")
print(f"contrast factor, full-pixel sweep: {sweep_contrast:.4f}")
print("noise standard deviation / amplitude: 1")
print(f"simulated noisy rows: {trial_count}")
print(f"scatter of M, one row: {period_scatter:.3f} nm")
print(f"scatter of pitch, one row: {pitch_scatter:.5f} nm")
print("OK")
```

Printed output:

```
grating pitch p: 30.00 nm
pixel spacing s: 29.00 nm
pixels in a row: 1024
row length: 29.70 um
valid pitch range: 19.33 to 58.00 nm
moire period, formula: 870.000 nm
moire period, fitted: 870.000 nm
pixels per moire period: 30
grating periods per moire period: 29
profile magnification: 29.0
profile peaks: strong at 8 nm, weak at 20 nm
strong peak in moire: 638 nm
weak peak in moire: 290 nm
dM/dp, formula: -841.00 nm per nm
dM/dp, from fits: -841.08 nm per nm
pitch error: 0.010 nm
linear change of M: -8.410 nm
fitted M at p + error: 861.673 nm
change of M at p + error: -8.327 nm
fitted M at p - error: 878.495 nm
change of M at p - error: +8.495 nm
relative pitch error: 0.0333 %
linear relative change of M: -0.967 %
dM/ds, formula: 900.00 nm per nm
dM/ds, from fits: 900.09 nm per nm
other pitch with same M: 28.0645 nm
M at s + 0.01 nm, p = 30 nm: 879.091 nm
M at s + 0.01 nm, other pitch: 861.095 nm
scan scale error: 0.10 %
true spacing with scale error: 29.029 nm
displayed M with scale error: 895.98 nm
shift of displayed M: +25.98 nm
inferred pitch with scale error: 29.9700 nm
pitch error from scale error: -0.0300 nm
scan rotation: 1.0 deg
pitch along rotated row: 30.00457 nm
M along rotated row: 866.17 nm
shift of M by rotation: -3.83 nm
fringe tilt by rotation: 26.74 deg
beam full width at half maximum: 3.0 nm
beam standard deviation: 1.274 nm
contrast factor, finite beam: 0.9650
contrast factor, full-pixel sweep: 0.0344
noise standard deviation / amplitude: 1
simulated noisy rows: 300
scatter of M, one row: 0.612 nm
scatter of pitch, one row: 0.00073 nm
OK
```
